# The largest stable linear-mixing parameter in Schroedinger-Poisson iteration

In a Schroedinger-Poisson calculation with linear mixing, one must decide how much of each newly computed potential to mix into the old one. A fraction of 0.05 converges for the 100 nm conductor treated below. If the same conductor is made 1000 nm long, with doping and temperature unchanged, that fraction makes small errors grow instead of decay: the limit has fallen to 0.00063. The theorem gives the limit, and the remarks after it say when the fall with length is slower.

## Setting and assumptions

Let $\phi(x)$ be the electrostatic potential on $0<x<L$, with its values at both ends fixed by contacts. Electrons have charge $-e$ and potential energy $-e\phi$, so raising $\phi$ attracts them. Given a potential $\phi$, the loop computes the electron density $n[\phi]$ and solves Poisson's equation for an output potential $F[\phi]$,

$$-\varepsilon\,\frac{d^2F}{dx^2}=e\,\bigl(N_D-n[\phi]\bigr),\qquad(1)$$

where $N_D$ is the density of ionized donors and $F$ takes the prescribed end values. Linear mixing with parameter $\alpha$ is

$$\phi_{\rm new}=\phi+\alpha\,\bigl(F[\phi]-\phi\bigr).\qquad(2)$$

The assumptions are these.

1. **Local screening.** The Schroedinger step is replaced by its Thomas-Fermi form: $n$ at $x$ depends on the local value $\mu=E_F+e\phi$, the Fermi level measured from the local band edge. This is appropriate when the potential varies slowly over an electron wavelength.
2. **Frozen Fermi level.** $E_F(x)$, or the quasi-Fermi level under bias, is not changed during the loop.
3. **Uniformity.** At the self-consistent solution $\phi_*=F[\phi_*]$, the density and $\mu$ are uniform, and $\varepsilon$ is constant.
4. **One-dimensional field.** There is no gate, and no flux leaves sideways.

*Stable* means that every small error $\delta\phi=\phi-\phi_*$, treated to first order, decays under repeated mixing. Define the screening length $\lambda$ by

$$\lambda^2=\frac{\varepsilon}{e^2\,\partial n/\partial\mu}.\qquad(3)$$

**Theorem.** Under these assumptions the loop is stable if and only if $0<\alpha<\alpha_{\max}$, where

$$\alpha_{\max}=\frac{2}{1+\Lambda_1},\qquad \Lambda_1=\left(\frac{L}{\pi\lambda}\right)^2.\qquad(4)$$

For $L\gg\pi\lambda$ this becomes $\alpha_{\max}\simeq2\pi^2\lambda^2/L^2$.

The value $\alpha_{\max}$ is a least upper bound, not itself a stable choice: there one error mode keeps its size forever.

## Lemma 1: the density response

**Lemma 1.** For a parabolic band of mass $m$ at temperature $T$, with $\eta=\mu/k_BT$ and $f(x)=1/(1+e^{x-\eta})$,

$$\frac{\partial n}{\partial\mu}=\frac{N_c}{k_BT}\,\frac1{\sqrt\pi}\int_0^\infty\frac{f(x)}{\sqrt x}\,dx,\qquad N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.\qquad(5)$$

*Proof.* Including spin, the density of states at energy $E$ above the band edge is $(2m/\hbar^2)^{3/2}\sqrt E/(2\pi^2)$. Put $E=k_BTx$. The prefactor becomes

$$\frac{1}{2\pi^2}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}=\frac{(4\pi)^{3/2}}{2\pi^2}\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}=\frac{2}{\sqrt\pi}N_c,$$

so $n=(2N_c/\sqrt\pi)\int_0^\infty\sqrt x\,f\,dx$. Since $f$ depends on $x-\eta$, we have $\partial f/\partial\eta=-\partial f/\partial x$. Integration by parts gives

$$\int_0^\infty\sqrt x\left(-\frac{\partial f}{\partial x}\right)dx=\Bigl[-\sqrt x\,f\Bigr]_0^\infty+\frac12\int_0^\infty\frac{f}{\sqrt x}\,dx.$$

The bracket vanishes at both limits. Multiplying by $2N_c/\sqrt\pi$ and dividing by $k_BT$ gives (5). $\square$

Two limits are useful. For a dilute gas $n\propto e^{\eta}$, so $\partial n/\partial\mu=n/k_BT$ and $\lambda$ is the Debye length. At $T=0$, $n\propto\mu^{3/2}$, so $\partial n/\partial\mu=3n/(2\mu)$, with $\mu$ the Fermi energy.

## Lemma 2: how Poisson's equation returns an error

**Lemma 2.** An input error $\sin(k_mx)$, with $k_m=m\pi/L$ and $m=1,2,\dots$, produces the output error $-\Lambda_m\sin(k_mx)$, where $\Lambda_m=1/(k_m\lambda)^2=\Lambda_1/m^2$.

*Proof.* Subtract (1) at $\phi_*$ from (1) at $\phi_*+\delta\phi$. The donors cancel, leaving $-\varepsilon\,\delta F''=-e\,\delta n$. At frozen $E_F$, $\delta\mu=e\,\delta\phi$, hence $\delta n=e(\partial n/\partial\mu)\,\delta\phi$ and

$$\delta F''=\frac{e^2}{\varepsilon}\frac{\partial n}{\partial\mu}\,\delta\phi=\frac{\delta\phi}{\lambda^2}.\qquad(6)$$

Both potentials take the same end values, so $\delta F=0$ at $x=0$ and $x=L$, whatever those values are. For $\delta\phi=\sin(k_mx)$, try $\delta F=c\sin(k_mx)$, which obeys the end conditions. Equation (6) gives $-ck_m^2=1/\lambda^2$, so $c=-1/(k_m\lambda)^2$. The solution is unique, because the difference of two solutions is a straight line vanishing at both ends. $\square$

The minus sign is screening: too high a potential attracts electrons, whose charge lowers the output. The size is the difficulty. A given charge density produces a potential proportional to the square of its wavelength, so the longest wave is overcorrected most. In the 100 nm example $\Lambda_1=31.7$, and a half-sine error of 1 mV is answered, to first order, by one of $-31.7$ mV.

## Proof of the theorem

Errors vanish at the ends and can be expanded in the complete set of sines. By (2) and Lemma 2, mode $m$ is multiplied in each step by

$$g_m=1+\alpha(-\Lambda_m-1)=1-\alpha(1+\Lambda_m).\qquad(7)$$

It decays if and only if $-1<g_m<1$. The right inequality requires $\alpha>0$. The left one requires $\alpha(1+\Lambda_m)<2$. As $\Lambda_m=\Lambda_1/m^2$ is largest for $m=1$, the first mode sets the strictest condition, $\alpha<2/(1+\Lambda_1)$.

Conversely, for $\alpha$ in this range every $g_m$ lies between $1-\alpha(1+\Lambda_1)>-1$ and $1-\alpha<1$. The largest $|g_m|$ is therefore bounded by a number below one, common to all modes, and the whole error decays. At $\alpha=\alpha_{\max}$, $g_1=-1$ and the first mode flips sign without decaying.

For the long-device form, write

$$\alpha_{\max}=\frac{2}{\Lambda_1}\,\frac{1}{1+1/\Lambda_1},\qquad\frac{2}{\Lambda_1}=\frac{2\pi^2\lambda^2}{L^2}.$$

The simple law thus exceeds $\alpha_{\max}$ by the relative amount $1/\Lambda_1$, which vanishes as $L\to\infty$. $\square$

**Remark 1 (approach to the power law).** Since $d\Lambda_1/d\ln L=2\Lambda_1$,

$$\frac{d\ln\alpha_{\max}}{d\ln L}=-\frac{2\Lambda_1}{1+\Lambda_1},\qquad(8)$$

which tends to $-2$ in long devices and to $0$ in short ones, where $\alpha_{\max}\to2$.

**Remark 2 (cost).** Modes with $\Lambda_m\ll1$ shrink by about $1-\alpha$ per step. When $\alpha\ll1$, reducing them by a factor $e$ takes about $1/\alpha$ steps, hence more than $1/\alpha_{\max}\propto L^2$. At 1000 nm this is about 1600 steps.

**Remark 3 (a remedy).** The trouble is one number $\alpha$ serving all wavelengths. If mode $m$ is mixed with its own $\alpha_m=1/(1+\Lambda_m)=k_m^2/(k_m^2+\lambda^{-2})$, then (7) gives $g_m=0$ for every $m$. Within this linear model, screening the correction $F-\phi$ in this way removes the dependence on length.

## Worked example

Take $m=0.07\,m_e$, relative permittivity $13$, doping $10^{18}\ \mathrm{cm^{-3}}$ and $T=300$ K. Neutrality fixes $\mu=38.9$ meV, and (5) gives $\partial n/\partial\mu=2.250\times10^{19}\ \mathrm{cm^{-3}\,eV^{-1}}$. From (3), $\lambda=5.65$ nm. For $L=100$ nm,

$$\Lambda_1=\left(\frac{100}{\pi\times5.65}\right)^2=31.74,\qquad\alpha_{\max}=\frac{2}{32.74}=0.0611.$$

The thresholds were also found without linearizing, by running the loop with the full local density from a small initial error and bisecting on growth or decay:

| $L$ (nm) | Loop | Equation (4) | $2\pi^2\lambda^2/L^2$ |
|---|---|---|---|
| 10 | 1.518 | 1.518 | 6.30 |
| 100 | 0.0611 | 0.0611 | 0.0630 |
| 400 | 0.00393 | 0.00393 | 0.00394 |
| 1000 | 0.000630 | 0.000630 | 0.000630 |

The measured logarithmic slope is $-1.97$ between 100 and 200 nm and $-1.998$ between 400 and 1000 nm. The 10 nm row tests the algebra alone, since a local density is not a sound description of so short a device. It also shows that the long-device law must not be used there: its value of 6.30 is far beyond the stable range.

The local approximation was tested at 100 nm by a loop that solves the Schroedinger equation along $x$ with hard walls, free transverse motion and the same doping and temperature. Its threshold is 0.0611, within 0.1 % of (4); the difference is 0.04 % on a mesh of 360 intervals and falls to about 0.02 % when the discretization is converged. At 0.95 of the threshold, (7) predicts $g_1=1-1.9=-0.9$, so 40 steps should reduce the error to $0.9^{40}=0.015$ of its start, and the loop gives 0.0148. At 1.05 of the threshold the error grows 45-fold, as $1.1^{40}$ requires.

Hard walls empty the layers next to the contacts, which violates assumption 3. The first mode is small there: two empty layers of thickness $d\ll L$ carry a fraction $(4/L)\int_0^d(\pi x/L)^2dx=4\pi^2d^3/(3L^3)$ of the integral of $\sin^2(\pi x/L)$, or 0.2 % for $d=5$ nm. This estimate shows why the walls matter little; it does not predict the value or sign of the remaining difference, because the density also rises above the doping, by up to about 8 %, just inside the empty layers.

## Nonuniform devices

**Proposition.** Let $s(x)=1/\lambda(x)^2\ge0$ vary along the device, with $\varepsilon$ constant and the other assumptions kept. Then $\alpha_{\max}=2/(1+\Lambda_{\max})$, where

$$\Lambda_{\max}=\max_u\frac{\int_0^L s\,u^2\,dx}{\int_0^L u'^2\,dx},\qquad u(0)=u(L)=0,\qquad(9)$$

and

$$\frac{2L}{\pi^2}\int_0^L s\,\sin^2\frac{\pi x}{L}\,dx\;\le\;\Lambda_{\max}\;\le\;\frac{L^2}{\pi^2}\,s_{\max}.\qquad(10)$$

*Proof.* Equation (6) becomes $\delta F''=s\,\delta\phi$, or $\delta F=-Gs\,\delta\phi$, where $G$ inverts $-d^2/dx^2$ with zero end values. On $\sin(k_mx)$, $G$ multiplies by $1/k_m^2$, and $G^{1/2}$ by $1/k_m$. If $Gsu=\Lambda u$, set $u=G^{1/2}v$. Then

$$G^{1/2}sG^{1/2}v=G^{1/2}su=G^{-1/2}(Gsu)=\Lambda v.$$

The operator on the left is symmetric and non-negative, so every $\Lambda$ is real and non-negative. Its largest eigenvalue is the maximum of $\int su^2dx/\int v^2dx$, and $\int v^2dx=\int u'^2dx$ because both equal $(L/2)\sum_mk_m^2a_m^2$ for $u=\sum_ma_m\sin(k_mx)$. This is (9). The multipliers are again $1-\alpha(1+\Lambda)$, and the largest $\Lambda$ sets the limit.

For the upper bound use $s\le s_{\max}$ and $\int u^2dx\le(L^2/\pi^2)\int u'^2dx$, which holds since $k_m\ge\pi/L$. For the lower bound insert $u=\sin(\pi x/L)$, for which $\int u'^2dx=(\pi^2/L^2)(L/2)=\pi^2/(2L)$. $\square$

If $s$ stays below a fixed maximum and above a fixed positive value over a fixed fraction of the length, both bounds grow as $L^2$. In long devices $\alpha_{\max}$ then stays between two fixed multiples of $1/L^2$. If the profile $s$ is merely stretched with $L$, $\Lambda_{\max}$ is exactly proportional to $L^2$, and the inverse-square law survives with another prefactor.

As a test, the middle half of a 200 nm device was doped to $10^{17}\ \mathrm{cm^{-3}}$ and the rest to $10^{18}\ \mathrm{cm^{-3}}$. At its self-consistent potential, on a 2 nm mesh, the loop has the threshold 0.0399, between the limits 0.0156 and 0.0428 that follow from (10). Resolving the doping step more accurately raises the threshold and the upper limit by about 2 %, to 0.0409 and 0.0438, and leaves the order unchanged.

**Remark 4 (a failure of the law).** Let screening exist in a central strip of fixed width $w$, inside an insulator that grows with $L$. Measure $x$ from the centre. The eigenvalue equation $-\Lambda u''=su$ gives $u=\cos\kappa x$ in the strip, with $\kappa^2=1/(\Lambda\lambda^2)$, and straight lines outside that reach zero at $\pm L/2$. Matching $u'/u$ at $x=w/2$ gives

$$\kappa\tan\frac{\kappa w}{2}=\frac{2}{L-w}.$$

For $w\ll L$ the root is small, $\kappa^2w/2\simeq2/(L-w)$, and so $\Lambda_{\max}\simeq w(L-w)/(4\lambda^2)$. The limit now falls as $1/L$. With $w=20$ nm and $\lambda$ as above, computed thresholds of 0.0325 at 400 nm and 0.0161 at 800 nm give a slope of $-1.01$. Such a strip is only about one Fermi wavelength wide, so these numbers illustrate the local model, not a real quantum well. The $1/L$ law also needs the frozen Fermi level of assumption 2. If the loop instead adjusts the Fermi level to keep the number of electrons in the strip fixed, the errors carry no net charge, and in the same model the limit stays near 0.9 at both lengths.

## Gates and sideways flux

**Remark 5 (gated device).** A simple gate model, meant for films much thinner than $\ell$, adds $(F-\phi_g)/\ell^2$ to $-F''$, with gate potential $\phi_g$ and electrostatic length $\ell$. The factor $k_m^2$ in Lemma 2 becomes $k_m^2+\ell^{-2}$, so

$$\Lambda_1=\frac{\lambda^{-2}}{(\pi/L)^2+\ell^{-2}},\qquad\alpha_{\max}\to\frac{2}{1+\ell^2/\lambda^2}\quad(L\gg\pi\ell).$$

The gate fixes the potential of long waves, which can no longer be amplified without limit. For $\ell=10$ nm and the bulk $\lambda$ of the example, the loop gives 0.519 at 100 nm and 0.486 at 400 nm, near the limiting value 0.484. These numbers test the algebra alone. A film much thinner than 10 nm is also thinner than the electron wavelength, about 20 nm here, and its confined levels change $\partial n/\partial\mu$. For a 3 nm film with hard walls, a parabolic band and the same mean density, the limiting value is about 0.37. The lowest level then lies 0.6 eV above the band edge, where the parabolic form fails; a nonparabolicity coefficient of $0.6\ \mathrm{eV^{-1}}$ lowers the value to about 0.35.

**Remark 6 (thin free-standing wire).** Let a wire of radius $R$, with uniform electron density up to its surface, stand in vacuum between wide contact plates, and let $q=\pi/L$. Writing the error as $h(r)\sin qx$, the condition $\delta F=-\Lambda\,\delta\phi$ turns Poisson's equation inside the wire into

$$h''+\frac{h'}{r}+\kappa^2h=0,\qquad\kappa^2=\frac{1}{\Lambda\lambda^2}-q^2.$$

The regular solution is $J_0(\kappa r)$. Outside there is no charge, and the decaying solution is $K_0(qr)$. Continuity of potential and normal displacement at $r=R$ requires

$$\varepsilon_r\kappa\frac{J_1(\kappa R)}{J_0(\kappa R)}=q\frac{K_1(qR)}{K_0(qR)},\qquad\Lambda=\frac{\lambda^{-2}}{q^2+\kappa^2},\qquad(11)$$

with the smallest root $\kappa$. That root lies below $2.405/R$, the first zero of $J_0$, so for $R\gg L$ it is negligible beside $q$ and (4) returns. For $qR\ll1$, $J_1/J_0\simeq\kappa R/2$ and $K_1/K_0\simeq1/[qR\ln(1/qR)]$ to leading logarithm, whence $\kappa^2\simeq2/[\varepsilon_rR^2\ln(1/qR)]$. This falls only logarithmically with length, while $q^2$ falls as $L^{-2}$. Lateral leakage therefore ends the inverse-square law. For $R=50$ nm, (11) gives a limit 1.12 times the one-dimensional value at 100 nm and 4.0 times at 1000 nm; the slope between 1000 and 2000 nm is $-0.655$.

## The model beside a real conductor

The example's parameters are rough values for heavily doped n-type GaAs at room temperature. The one-dimensional field is an assumption that a real device can break strongly: the factor of 4.0 above applies to a wire of radius 50 nm and length 1000 nm that is uniform up to its surface, whereas for a bar of radius 2000 nm and length 100 nm the change is 0.1 %. On bare GaAs, surface states can empty a layer tens of nanometres deep at this doping. A real wire of radius 50 nm is then far from uniform, and the factor of 4.0 should not be used for it. The other estimates hold $L=100$ nm and the doping fixed. A rough nonparabolicity coefficient of $0.6\ \mathrm{eV^{-1}}$ lowers $\alpha_{\max}$ by 4 to 5 %. Exchange makes the gas easier to compress, but its effect on the loop depends on where it enters. If it is solved to self-consistency inside each evaluation of $n[\phi]$, it lowers $\alpha_{\max}$ by about 8 % in a zero-temperature estimate without correlation, and by about 11 % with exchange taken at 300 K. If the exchange potential is instead part of the mixed potential, as is common, $\alpha_{\max}$ changes by less than 1 %. Using the zero-temperature response in place of (5) would lower $\alpha_{\max}$ by 21 %, so temperature belongs in $\lambda$. For a wide, ungated, nearly uniform bar of this kind, a mixing parameter some tens of per cent below (4) covers these corrections.

## Computed values

```
effective mass 0.07 m_e, relative permittivity 13.0, T 300.0 K
doping 1.0e+18 cm^-3, kT 25.85 meV, Fermi level 38.92 meV
dn/dmu 2.2503e+19 cm^-3/eV, screening length 5.650 nm
L 100 nm, mode 1: Lambda Jacobian 31.7387, formula 31.7361
L 100 nm, mode 2: Lambda Jacobian 7.9366, formula 7.9340
L 100 nm, mode 3: Lambda Jacobian 3.5288, formula 3.5262
L 10 nm: alpha_max loop 1.5181e+00, formula 1.5182e+00, long limit 6.3020e+00
L 50 nm: alpha_max loop 2.2385e-01, formula 2.2386e-01, long limit 2.5208e-01
L 100 nm: alpha_max loop 6.1091e-02, formula 6.1095e-02, long limit 6.3020e-02
L 200 nm: alpha_max loop 1.5631e-02, formula 1.5632e-02, long limit 1.5755e-02
L 400 nm: alpha_max loop 3.9306e-03, formula 3.9310e-03, long limit 3.9387e-03
L 1000 nm: alpha_max loop 6.2995e-04, formula 6.3000e-04, long limit 6.3020e-04
log slope 10-50 nm -1.189, 100-200 nm -1.967, 400-1000 nm -1.9982
gated (10 nm), L 100 nm: alpha_max loop 0.5194, formula 0.5194
gated (10 nm), L 400 nm: alpha_max loop 0.4863, formula 0.4863
gated long-device limit 0.4840
nonuniform L 200 nm, middle half doped 1.0e+17 cm^-3: alpha_max 3.9939e-02
  lower bound 1.5632e-02, sine-trial upper bound 4.2754e-02, crude upper 8.7264e-02
strip 20 nm in L 400 nm: Lambda 60.557, estimate 59.512, alpha_max 3.2490e-02
strip 20 nm in L 800 nm: Lambda 123.200, estimate 122.157, alpha_max 1.6103e-02
strip log slope -1.013
Schroedinger-Poisson L 100 nm: alpha_max 0.06107, local formula 0.06109, difference -0.04 %
  mesh shift, 240 to 360 intervals: 0.026 %
  error ratio after 40 steps: 0.0148 at 0.95 alpha_max, 45.15 at 1.05 alpha_max
T = 0: Fermi energy 52.09 meV, screening length 4.995 nm, alpha_max change -21.3 %
nonparabolicity 0.6 /eV (rough): alpha_max change -4.5 %
exchange (T = 0 estimate) -10.91 meV: alpha_max change -8.0 %
wire R 50 nm, L 400 nm: Lambda formula 288.121, radial mesh 288.125
wire R 50 nm, L 100 nm: alpha_max 6.8241e-02, ratio to one-dimensional 1.117
wire R 50 nm, L 400 nm: alpha_max 6.9175e-03, ratio to one-dimensional 1.760
wire R 50 nm, L 1000 nm: alpha_max 2.5279e-03, ratio to one-dimensional 4.013
wire R 50 nm, L 2000 nm: alpha_max 1.6055e-03, ratio to one-dimensional 10.191
wire R 50 nm log slope 1000-2000 nm -0.655
wide bar R 2000 nm, L 100 nm: alpha_max change 0.096 %
```
